**Feshbach shift and width of the lowest ¹S resonance of Be²⁺**

With Q = (1-P₁)(1-P₂), where Pᵢ projects electron i on 1s, and P = 1-Q, a discrete level ℰₛ of QHQ becomes a resonance at E_r = ℰₛ + Δ(E_r) with width Γ = 2π|⟨Φₛ|QHP|ψ_E⟩|². Here Φₛ is the Q level's wave function, ψ_E is the open-channel wave normalized per unit energy, and Δ is the real part of the level function. The program asserts the projector algebra, the integrals behind the existence proof, the lower bounds on the computed Q levels, and the stability of the two lowest ones when the radial basis grows. It also asserts that the outgoing-wave and standing-wave widths agree, and that the phase formula reproduces scattering with all Q levels of the basis included. Finally, it compares the Feshbach pole with a complex-rotation eigenvalue of the full Hamiltonian. The output gives a Q level at -3.53527 hartree, a shift of 0.001871 hartree and a width of 0.006290 hartree. The rotated Hamiltonian gives the same position to the printed digits and a width of 0.006286 hartree. Both calculations are nonrelativistic, with a fixed nucleus and orbital angular momenta up to 3.

## Numerical verification

```python
"""Feshbach resonance of a two-electron ion, tested on Be2+ (Z = 4), singlet S.

Result under test (hartree atomic units):
  Q = (1-P1)(1-P2), P_i = projector of electron i on the 1s orbital.
  QHQ has discrete levels E_s below the n = 2 threshold. Coupling to P = 1-Q
  gives F(E) = <s|QHP (E+i0-H')^-1 PHQ|s> = shift - i*width/2, where
  width = 2*pi*|<s|QHP|psi_E>|^2 and psi_E is normalized per unit energy.
  H' is PHP plus the effect of all Q levels except s.
The resulting resonance is compared with a complex-rotation eigenvalue of H.
Each l gives one angular function sqrt(2l+1) P_l(cos angle_12)/(4 pi).
"""
import numpy as np
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy import constants
from scipy.special import eval_genlaguerre, gammaln

Z = 4                 # nuclear charge
LMAX = 3              # largest orbital angular momentum
SIZE = 18             # radial functions for each l
DECAY = 3.0           # exponent of the Laguerre functions, 1/bohr
RADIUS = 27.0         # matching radius, bohr
POINTS = 200          # radial quadrature points
threshold1, threshold2 = -Z**2 / 2, -Z**2 / 8

# Radial quadrature and spectral integration from 0 to each grid point
x, wx = leg.leggauss(POINTS)
r, w = RADIUS / 2 * (x + 1), RADIUS / 2 * wx
legendre = leg.legvander(x, POINTS)
degree = np.arange(POINTS)
primitive = np.empty((POINTS, POINTS))
primitive[:, 0] = x + 1
primitive[:, 1:] = ((legendre[:, 2:] - legendre[:, :-2])
                    / (2 * degree[1:] + 1))
cumulative = RADIUS / 2 * (primitive * (2 * degree + 1) / 2) @ (
    legendre[:, :POINTS].T * wx)


def coulomb_kernel(k):
    """Matrix turning a radial density into its multipole-k potential."""
    inner = r[:, None]**(-k - 1.0) * cumulative * r**k
    outer = r[:, None]**k * (w - cumulative) * r**(-k - 1.0)
    return inner + outer


kernels = [coulomb_kernel(k) for k in range(2 * LMAX + 1)]


def angular(l, m, k):
    """Matrix element of P_k(cos angle_12) between total-S functions l, m."""
    triple = np.sum(wx * legendre[:, l] * legendre[:, m] * legendre[:, k])
    return np.sqrt((2 * l + 1) * (2 * m + 1)) * triple / 2


def laguerre_functions(l, size):
    """Orthonormal radial functions and their derivatives on the grid."""
    alpha = 2 * l + 2
    values, slopes = [], []
    for n in range(size):
        norm = np.exp(0.5 * ((alpha + 1) * np.log(2 * DECAY)
                             + gammaln(n + 1) - gammaln(n + alpha + 1)))
        envelope = norm * r**(l + 1) * np.exp(-DECAY * r)
        value = envelope * eval_genlaguerre(n, alpha, 2 * DECAY * r)
        slope = ((l + 1) / r - DECAY) * value
        if n > 0:
            slope = slope - 2 * DECAY * envelope * eval_genlaguerre(
                n - 1, alpha + 1, 2 * DECAY * r)
        values.append(value)
        slopes.append(slope)
    return np.array(values), np.array(slopes)


def two_electron(size):
    """Kinetic and Coulomb matrices in the symmetric singlet pair basis."""
    square, total = size**2, (LMAX + 1) * size**2
    kinetic2 = np.zeros((total, total))
    coulomb2 = np.zeros((total, total))
    orbitals, energies, columns, in_q, pair_l = [], [], [], [], []
    unit = np.eye(size)
    for l in range(LMAX + 1):
        f, df = laguerre_functions(l, size)
        kin = 0.5 * (df * w) @ df.T + l * (l + 1) / 2 * (f * w / r**2) @ f.T
        att = -Z * (f * w / r) @ f.T
        energy, c = np.linalg.eigh(kin + att)
        kin, att = c.T @ kin @ c, c.T @ att @ c
        orbitals.append(c.T @ f)
        energies.append(energy)
        block = slice(l * square, (l + 1) * square)
        kinetic2[block, block] = np.kron(kin, unit) + np.kron(unit, kin)
        coulomb2[block, block] = np.kron(att, unit) + np.kron(unit, att)
        for a in range(size):
            for b in range(a, size):
                column = np.zeros(total)
                column[l * square + a * size + b] = 1
                column[l * square + b * size + a] = 1
                columns.append(column / np.linalg.norm(column))
                in_q.append(not (l == 0 and a == 0))
                pair_l.append(l)
    for l in range(LMAX + 1):
        for m in range(LMAX + 1):
            density = (orbitals[l][:, None] * orbitals[m][None]).reshape(
                -1, POINTS)
            radial = sum(angular(l, m, k)
                         * ((density * w) @ kernels[k] @ density.T)
                         for k in range(abs(l - m), l + m + 1, 2))
            radial = radial.reshape(size, size, size, size)
            coulomb2[l * square:(l + 1) * square,
                     m * square:(m + 1) * square] += radial.transpose(
                         0, 2, 1, 3).reshape(square, square)
    pairs = np.array(columns).T
    kinetic = pairs.T @ kinetic2 @ pairs
    coulomb = pairs.T @ coulomb2 @ pairs
    return ((kinetic + kinetic.T) / 2, (coulomb + coulomb.T) / 2, pairs,
            np.array(in_q), np.array(pair_l), orbitals, energies)


kinetic, coulomb, pairs, in_q, pair_l, orbitals, energies = two_electron(SIZE)
hamiltonian = kinetic + coulomb
q_levels, q_vectors = np.linalg.eigh(hamiltonian[np.ix_(in_q, in_q)])
bare_level = q_levels[0]

# Projector algebra, using the analytic 1s orbital
phi = 2 * Z**1.5 * r * np.exp(-Z * r)
coefficients = (orbitals[0] * w) @ phi
p_one, unit = np.outer(coefficients, coefficients), np.eye(SIZE)
p1, p2 = np.kron(p_one, unit), np.kron(unit, p_one)
q_product = (np.eye(SIZE**2) - p1) @ (np.eye(SIZE**2) - p2)
p_product = p1 + p2 - p1 @ p2
one_body = (np.kron(np.diag(energies[0]), unit)
            + np.kron(unit, np.diag(energies[0])))
assert np.allclose(q_product @ q_product, q_product, atol=1e-9)
assert np.allclose(p_product + q_product, np.eye(SIZE**2), atol=1e-9)
assert np.linalg.norm((p1 + p2) @ (p1 + p2) - p1 - p2) > 0.5
assert np.max(np.abs(p_product @ one_body @ q_product)) < 1e-5

# Existence of a Q level: 2s^2 and 2p^2 integrals from hydrogenic orbitals
u2s = Z**1.5 / np.sqrt(2) * r * (1 - Z * r / 2) * np.exp(-Z * r / 2)
u2p = Z**2.5 / (2 * np.sqrt(6)) * r**2 * np.exp(-Z * r / 2)


def slater(k, first, second):
    return np.sum(w * first * (kernels[k] @ second))


e_ss = slater(0, u2s**2, u2s**2)
e_pp = sum(angular(1, 1, k) * slater(k, u2p**2, u2p**2) for k in (0, 2))
e_sp = angular(0, 1, 1) * slater(1, u2s * u2p, u2s * u2p)
repulsion_2x2 = np.array([[e_ss, e_sp], [e_sp, e_pp]]) / Z
fractions = np.array([[77, 15 * np.sqrt(3)], [15 * np.sqrt(3), 111]]) / 512
assert np.allclose(repulsion_2x2, fractions, atol=1e-8)
b_low = np.linalg.eigvalsh(repulsion_2x2)[0]
assert abs(b_low - (94 - np.sqrt(964)) / 512) < 1e-8 and b_low < 1 / 8
trial_energy = -Z**2 / 4 + b_low * Z
assert bare_level < trial_energy < threshold2

# Distant outer electron beside a 2s core: energy relative to threshold 2
far_energies = []
for start in (6.0, 12.0):
    inside = (r > start) & (r < 2 * start)
    angle = np.pi * (r - start) / start
    u = np.where(inside, np.sin(angle)**2, 0)
    du = np.where(inside, np.pi / start * np.sin(2 * angle), 0)
    potential = -Z / r + kernels[0] @ u2s**2
    value = (np.sum(w * (du**2 / 2 + potential * u**2)) / np.sum(w * u**2))
    bound = 2 * np.pi**2 / (3 * start**2) - (Z - 1) / (2 * start)
    assert value < bound < 0
    far_energies.append(value)

# Min-max comparison with two independent electrons without 1s
below = q_levels[q_levels < threshold2]
outer_n = 2 + np.arange(len(below)) // 2
assert len(below) >= 5
assert np.all(below >= threshold2 - Z**2 / (2 * outer_n**2))

# The two lowest Q levels barely move when the radial basis grows at fixed
# LMAX; continuum levels of H drift
small = two_electron(14)
small_h = small[0] + small[1]
small_q = np.linalg.eigvalsh(small_h[np.ix_(small[3], small[3])])
small_full = np.linalg.eigvalsh(small_h)
full_levels = np.linalg.eigvalsh(hamiltonian)
index = np.searchsorted(small_full, -6.0)
q_change = np.max(np.abs(small_q[:2] - q_levels[:2]))
continuum_change = abs(small_full[index] - full_levels[index])
assert q_change < 1e-4 and continuum_change > 0.05

# Open channel: polynomials r*P_m on [0, RADIUS], free at the outer edge
COUNT = 90
poly = r[:, None] * legendre[:, :COUNT]
slopes = leg.legval(x, leg.legder(np.eye(COUNT))).T * 2 / RADIUS
dpoly = legendre[:, :COUNT] + r[:, None] * slopes
edge = RADIUS * np.ones(COUNT)
# The 1s part is scaled because phi(1)phi(2) is already symmetric
mapped = poly - (1 - 1 / np.sqrt(2)) * np.outer(phi, (phi * w) @ poly)
static = kernels[0] @ phi**2
exchange = phi[:, None] * mapped
repulsion = (mapped.T @ ((w * static)[:, None] * mapped)
             + exchange.T @ (w[:, None] * (kernels[0] @ exchange)))
overlap = poly.T @ (w[:, None] * poly)
channel_h = (0.5 * dpoly.T @ (w[:, None] * dpoly)
             - Z * poly.T @ ((w / r)[:, None] * poly)
             + (repulsion + repulsion.T) / 2)
blocks = []
for l in range(LMAX + 1):
    left = (orbitals[l] * phi * w) @ kernels[l]
    products = (left[:, None] * orbitals[l][None]).reshape(-1, POINTS)
    blocks.append(np.sqrt(2) * angular(l, 0, l) * products @ mapped)
coupling = q_vectors.T @ (pairs.T @ np.vstack(blocks))[in_q]
source = coupling[0]
all_q = np.arange(len(q_levels))
others, none = all_q[1:], all_q[:0]


def channel_matrix(energy, included):
    """Weak form of energy - H, with the chosen Q levels eliminated."""
    c = coupling[included]
    optical = (c.T / (energy - q_levels[included])) @ c
    return (energy - threshold1) * overlap - channel_h - optical


def coulomb_waves(energy):
    """Wave number, regular and irregular waves with radial derivatives."""
    k = np.sqrt(2 * (energy - threshold1))
    eta, rho = -(Z - 1) / k, k * RADIUS
    result = []
    for function in (mp.coulombf, mp.coulombg):
        f0 = float(mp.re(function(0, eta, rho)))
        f1 = float(mp.re(function(1, eta, rho)))
        slope = (1 / rho + eta) * f0 - np.sqrt(1 + eta**2) * f1
        result += [f0, k * slope]
    f, df, g, dg = result
    assert abs((df * g - f * dg) / k - 1) < 1e-8
    return k, f, df, g, dg


def level_function(energy):
    """Shift - i*width/2 from the outgoing-wave resolvent."""
    k, f, df, g, dg = coulomb_waves(energy)
    log_slope = (dg + 1j * df) / (g + 1j * f)
    matrix = channel_matrix(energy, others) + 0.5 * log_slope * np.outer(
        edge, edge)
    return source @ np.linalg.solve(matrix, source)


def standing_wave(energy, included):
    """Energy-normalized real scattering wave and its phase shift."""
    k, f, df, g, dg = coulomb_waves(energy)
    c = np.linalg.solve(channel_matrix(energy, included), -0.5 * edge)
    u = edge @ c
    sine_part, cosine_part = (g - u * dg) / k, (df * u - f) / k
    scale = np.sqrt(2 / (np.pi * k)) / np.hypot(sine_part, cosine_part)
    return c * scale, np.arctan2(cosine_part, sine_part)


position = bare_level
for _ in range(8):
    position = bare_level + level_function(position).real
level_value = level_function(position)
shift, width = level_value.real, -2 * level_value.imag
assert abs(position - bare_level - shift) < 1e-8

wave, background_phase = standing_wave(position, others)
golden_width = 2 * np.pi * (source @ wave)**2
assert abs(golden_width / width - 1) < 1e-5
static_wave, _ = standing_wave(position, none)
static_width = 2 * np.pi * (source @ static_wave)**2

# Phase formula against scattering with every Q level included
resonant_phases = []
for offset in (-1.0, 0.5, 1.0):
    energy = position + offset * width / 2
    f_value = level_function(energy)
    _, phase0 = standing_wave(energy, others)
    _, phase = standing_wave(energy, all_q)
    predicted = f_value.imag / (energy - bare_level - f_value.real)
    assert abs(np.tan(phase - phase0) - predicted) < 1e-4
    resonant_phases.append(np.degrees(phase - phase0) % 180)

# Pole from the level function and from complex rotation of the full H
step = 0.01
f_slope = (level_function(position + step)
           - level_function(position - step)) / (2 * step)
feshbach_pole = position + 1j * level_value.imag / (1 - f_slope)


def rotated_pole(theta):
    """Complex eigenvalue nearest to the bare Q level."""
    rotated = np.exp(-2j * theta) * kinetic + np.exp(-1j * theta) * coulomb
    inverse = np.linalg.inv(rotated - bare_level * np.eye(len(rotated)))
    v = np.ones(len(rotated), dtype=complex)
    for _ in range(25):
        v = inverse @ v
        v /= np.linalg.norm(v)
    value = (v @ rotated @ v) / (v @ v)
    assert np.linalg.norm(rotated @ v - value * v) < 1e-6
    return value


pole, pole_check = rotated_pole(0.5), rotated_pole(0.4)
assert abs(pole - pole_check) < 2e-5
assert abs(pole.real - feshbach_pole.real) < 3e-5
assert abs(pole.imag / feshbach_pole.imag - 1) < 5e-3

up_to_d = in_q & (pair_l <= 2)
level_lmax2 = np.linalg.eigvalsh(hamiltonian[np.ix_(up_to_d, up_to_d)])[0]
ev = constants.physical_constants["Hartree energy in eV"][0]
hartree_joule = constants.physical_constants["Hartree energy"][0]
lifetime = constants.hbar / (width * hartree_joule) * 1e15

print(f"nuclear charge Z: {Z}")
print(f"largest l: {LMAX}; radial functions per l: {SIZE}")
print(f"n=1 threshold: {threshold1:.4f} hartree")
print(f"n=2 threshold: {threshold2:.4f} hartree")
print(f"2s2 repulsion / Z: {repulsion_2x2[0, 0]:.6f} hartree")
print(f"2p2 repulsion / Z: {repulsion_2x2[1, 1]:.6f} hartree")
print(f"2s2-2p2 coupling / Z: {repulsion_2x2[0, 1]:.6f} hartree")
print(f"lowest eigenvalue b: {b_low:.6f} hartree")
print(f"two-configuration trial energy: {trial_energy:.5f} hartree")
print(f"far trial, shell 6-12 bohr, from n=2: {far_energies[0]:.4f} hartree")
print(f"far trial, shell 12-24 bohr, from n=2: {far_energies[1]:.4f} hartree")
print(f"Q levels below n=2 in this basis: {len(below)}")
for number, level in enumerate(below[:4], 1):
    print(f"Q level {number}: {level:.5f} hartree")
print(f"change of two lowest Q levels, 14 to 18: {q_change:.1e} hartree")
print(f"change of a continuum level of H: {continuum_change:.3f} hartree")
print(f"lowest Q level with l up to 2: {level_lmax2:.5f} hartree")
print(f"shift: {shift:.6f} hartree = {shift * ev:.4f} eV")
print(f"resonance position: {position:.5f} hartree = {position * ev:.3f} eV")
print(f"emitted electron energy: {position - threshold1:.5f} hartree")
print(f"width from resolvent: {width:.6f} hartree = {width * ev:.4f} eV")
print(f"width from standing wave: {golden_width:.6f} hartree")
print(f"width without other Q levels in H': {static_width:.6f} hartree")
print(f"lifetime hbar/width: {lifetime:.3f} fs")
print(f"background phase beyond Coulomb: {background_phase:.4f} rad (mod pi)")
print(f"resonant phase at position - width/2: {resonant_phases[0]:.2f} deg")
print(f"resonant phase at position + width/2: {resonant_phases[2]:.2f} deg")
print(f"dF/dE real part: {f_slope.real:.6f}")
print(f"dF/dE imaginary part: {f_slope.imag:.6f}")
print(f"Feshbach pole, real part: {feshbach_pole.real:.6f} hartree")
print(f"Feshbach pole, -2 x imag part: {-2 * feshbach_pole.imag:.6f} hartree")
print(f"rotated H pole, real part: {pole.real:.6f} hartree")
print(f"rotated H pole, -2 x imag part: {-2 * pole.imag:.6f} hartree")
print("finished without a failed check")
```

Running it gives:

```
nuclear charge Z: 4
largest l: 3; radial functions per l: 18
n=1 threshold: -8.0000 hartree
n=2 threshold: -2.0000 hartree
2s2 repulsion / Z: 0.150391 hartree
2p2 repulsion / Z: 0.216797 hartree
2s2-2p2 coupling / Z: 0.050744 hartree
lowest eigenvalue b: 0.122952 hartree
two-configuration trial energy: -3.50819 hartree
far trial, shell 6-12 bohr, from n=2: -0.1536 hartree
far trial, shell 12-24 bohr, from n=2: -0.1225 hartree
Q levels below n=2 in this basis: 8
Q level 1: -3.53527 hartree
Q level 2: -3.13744 hartree
Q level 3: -2.60263 hartree
Q level 4: -2.45828 hartree
change of two lowest Q levels, 14 to 18: 7.5e-06 hartree
change of a continuum level of H: 1.757 hartree
lowest Q level with l up to 2: -3.53519 hartree
shift: 0.001871 hartree = 0.0509 eV
resonance position: -3.53340 hartree = -96.149 eV
emitted electron energy: 4.46660 hartree
width from resolvent: 0.006290 hartree = 0.1712 eV
width from standing wave: 0.006290 hartree
width without other Q levels in H': 0.006365 hartree
lifetime hbar/width: 3.846 fs
background phase beyond Coulomb: -2.9735 rad (mod pi)
resonant phase at position - width/2: 45.01 deg
resonant phase at position + width/2: 135.01 deg
dF/dE real part: 0.000036
dF/dE imaginary part: 0.000445
Feshbach pole, real part: -3.533401 hartree
Feshbach pole, -2 x imag part: 0.006290 hartree
rotated H pole, real part: -3.533401 hartree
rotated H pole, -2 x imag part: 0.006286 hartree
finished without a failed check
```
